# Carbon 1s alignment does not correct a silicon–silica valence offset: verification in Python

```python
# RESULT UNDER TEST
# Rigid alignment of carbon 1s leaves the valence-offset error
#     error = e * (mean oxide potential - mean silicon potential).
# Means are weighted by photoelectron escape. Potential is zero in bulk Si.
# Positive potential raises apparent binding energy. Oxide coordinate z runs
# from the Si interface (0) to the surface (thickness). Sheets are pairs
# (distance from interface in m, positive elementary charges per m^2).
# Offset = (oxide core - Si core) - oxide separation + Si separation,
# where each separation is core binding minus valence-edge binding.
# Internal units are SI, except spectral energies, which are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, curve_fit
from scipy.special import exp1, gamma

q, kB, hbar = const.e, const.k, const.hbar
eps0, m0 = const.epsilon_0, const.m_e
nm = 1e-9
temperature = 300.0
Vt = kB * temperature / q
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
thickness, L_ox, L_si = 6 * nm, 3.5 * nm, 3.0 * nm
donors = 1e21
sheets = [(6 * nm, 2e16), (4 * nm, 1e16)]
total_charge = sum(n for _, n in sheets)

true_offset = 4.4
sep_si, sep_ox = 98.7, 98.2
core_si = 99.5
core_ox = core_si + true_offset + sep_ox - sep_si
carbon_true, carbon_standard = 285.0, 284.8
sigma_si, sigma_ox = 0.35, 0.50


def mean_min(s):
    """Closed escape average of min(z, s)."""
    top = s - L_ox * (np.exp(-(thickness - s) / L_ox)
                      - np.exp(-thickness / L_ox))
    return top / (1 - np.exp(-thickness / L_ox))


def oxide_closed(z):
    """Oxide potential relative to the interface."""
    return sum(q * n * np.minimum(z, s) / eps_ox for s, n in sheets)


def silicon_closed(n_total):
    """Interface and escape-averaged potentials in accumulated Si."""
    field = q * n_total / eps_si
    interface = Vt * np.log(eps_si * field**2 / (2 * q * Vt * donors))
    x0 = 2 * Vt / field
    drop = 2 * Vt * np.exp(x0 / L_si) * exp1(x0 / L_si)
    return interface, interface - drop


z_grid = np.linspace(0, thickness, 601)
x_grid = np.linspace(0, 12 * L_si, 1201)


def normalized_weights(grid, distance, length):
    w = np.exp(-distance / length)
    w[0] *= 0.5
    w[-1] *= 0.5
    return w / w.sum()


w_ox = normalized_weights(z_grid, thickness - z_grid, L_ox)
w_si = normalized_weights(x_grid, x_grid, L_si)


def oxide_numeric(charge_sheets):
    """Finite-volume Poisson solution, zero at interface, no outer field."""
    h = z_grid[1] - z_grid[0]
    size = len(z_grid) - 1
    band = np.zeros((3, size))
    band[0, 1:] = -1
    band[1, :] = 2
    band[1, -1] = 1
    band[2, :-1] = -1
    source = np.zeros(size)
    for s, n in charge_sheets:
        source[int(round(s / h)) - 1] += q * n * h / eps_ox
    return np.r_[0.0, solve_banded((1, 1), band, source)]


def silicon_numeric(n_total):
    """Integrate the Poisson-Boltzmann equation from bulk to interface."""
    if n_total == 0:
        return np.zeros_like(x_grid)
    debye = np.sqrt(eps_si * Vt / (q * donors))
    target = q * n_total / eps_si * debye / Vt

    def rhs(t, y):
        return [y[1], np.expm1(min(y[0], 40.0))]

    def reached(t, y):
        return y[1] - target
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 40), [1e-3, 1e-3], method="DOP853",
                    events=reached, dense_output=True,
                    rtol=1e-10, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    end = sol.t_events[0][0]
    return Vt * sol.sol(end - x_grid / debye)[0]


energy = np.arange(92.0, 112.0, 0.02)
carbon_energy = np.arange(278.0, 294.0, 0.02)


def line(axis, centre, sigma):
    return np.exp(-0.5 * ((axis - centre) / sigma)**2) / sigma


def layered_line(axis, centre, sigma, potential, weights):
    centres = centre + potential
    return weights @ line(axis[None, :], centres[:, None], sigma)


def centroid(axis, intensity):
    return np.sum(axis * intensity) / np.sum(intensity)


def measure(scale, floating=0.0):
    """Simulate spectra; return raw line centroids and the Si 2p spectrum."""
    phi_si = silicon_numeric(scale * total_charge) + floating
    phi_ox = oxide_numeric([(s, scale * n) for s, n in sheets]) + phi_si[0]
    si = layered_line(energy, core_si, sigma_si, phi_si, w_si)
    ox = layered_line(energy, core_ox, sigma_ox, phi_ox, w_ox)
    carbon = line(carbon_energy, carbon_true + phi_ox[-1], 0.5)
    # Si atom density is taken as about twice that in the oxide.
    attenuation = np.exp(-thickness / L_ox)
    spectrum = 2 * L_si * attenuation * si + L_ox * (1 - attenuation) * ox
    positions = np.array([centroid(energy, si), centroid(energy, ox),
                          centroid(carbon_energy, carbon)])
    return positions, spectrum / spectrum.max(), phi_si, phi_ox


def offset(si_line, ox_line):
    return ox_line - si_line - sep_ox + sep_si


def two_lines(axis, a, b_si, s_si, c, b_ox, s_ox):
    return a * line(axis, b_si, s_si) + c * line(axis, b_ox, s_ox)


def aligned_fit(positions, spectrum):
    """Put carbon at its standard energy, then fit both Si 2p lines."""
    shift = positions[2] - carbon_standard
    axis = energy - shift
    start = [0.2, positions[0] - shift, 0.4,
             0.5, positions[1] - shift, 0.6]
    fit, _ = curve_fit(two_lines, axis, spectrum, p0=start)
    return fit


# Closed averages against quadrature from the definition.
norm = quad(lambda z: np.exp(-(thickness - z * nm) / L_ox), 0, 6)[0]
for s_nm in (0.5, 2.0, 4.0, 6.0):
    direct = quad(lambda z: min(z, s_nm)
                  * np.exp(-(thickness - z * nm) / L_ox),
                  0, 6, points=[s_nm] if s_nm < 6 else None)[0] / norm
    assert abs(direct - mean_min(s_nm * nm) / nm) < 1e-7

raw, spectrum, phi_si, phi_ox = measure(1.0)
phi_i, mean_si = silicon_closed(total_charge)
mean_rel = sum(q * n * mean_min(s) / eps_ox for s, n in sheets)
mean_ox = phi_i + mean_rel
phi_surface = phi_i + oxide_closed(thickness)
predicted_error = mean_ox - mean_si

assert np.max(np.abs(phi_ox - phi_ox[0] - oxide_closed(z_grid))) < 1e-8
assert abs(phi_si[0] - phi_i) < 1e-3
# The closed Si profile omits the donor background, well under 1 mV here.
assert abs(w_si @ phi_si - mean_si) < 2e-3
raw_offset = offset(raw[0], raw[1])
assert abs(raw_offset - true_offset - predicted_error) < 3e-3

# An analyst's fit after alignment; Gaussian fits slightly miss a skewed line.
fit = aligned_fit(raw, spectrum)
fit_offset = offset(fit[1], fit[4])
assert abs(fit_offset - true_offset - predicted_error) < 0.02
zero, zero_spectrum, _, _ = measure(0.0)
zero_fit = aligned_fit(zero, zero_spectrum)
zero_offset = offset(zero_fit[1], zero_fit[4])
assert abs(zero_offset - true_offset) < 1e-5

# A uniform floating potential is removed by carbon alignment.
floating, floating_spectrum, _, _ = measure(1.0, floating=0.7)
floating_fit = aligned_fit(floating, floating_spectrum)
assert np.max(np.abs(floating_fit[[1, 4]] - fit[[1, 4]])) < 2e-3

# Correcting only the oxide line is a different operation.
carbon_shift = raw[2] - carbon_standard
selective_offset = offset(raw[0], raw[1] - carbon_shift)
carbon_error = carbon_true - carbon_standard
selective_error = mean_ox - phi_surface - mean_si - carbon_error
assert abs(selective_offset - true_offset - selective_error) < 3e-3
near = oxide_numeric([(0.04 * nm, 1e16)])
outer = oxide_numeric([(thickness, 1e16)])
near_ratio = w_ox @ near / near[-1]
outer_ratio = w_ox @ outer / outer[-1]
assert abs(near_ratio - 1) < 0.005 and outer_ratio < 0.8

# Extrapolate from two lower charge states to zero accumulated charge.
half = measure(0.5)[0]
quarter = measure(0.25)[0]
half_offset = offset(half[0], half[1])
quarter_offset = offset(quarter[0], quarter[1])
extrapolated = 2 * quarter_offset - half_offset
assert abs(extrapolated - true_offset) < 0.03
assert abs(extrapolated - true_offset) < 0.1 * predicted_error
separation_change = (raw[2] - raw[0]) - (zero[2] - zero[0])
assert abs(separation_change - (phi_surface - mean_si)) < 3e-3

# Extra oxide-line width from the spread of potential.
spread = np.sqrt(w_ox @ (phi_ox - w_ox @ phi_ox)**2)
assert abs(abs(fit[5]) - np.hypot(sigma_ox, spread)) < 0.03

# Sizes of effects outside the main model.
field_ox = q * total_charge / eps_ox
field_si = q * total_charge / eps_si
breakdown = 1e9
barrier, tunnel_mass = 3.1, 0.42 * m0
attempt_time, scan_time = 1e-13, 3600.0


def tunnel_exponent(distance):
    integral = quad(lambda z: np.sqrt(2 * tunnel_mass * q
                    * (barrier - oxide_closed(z * nm))) / hbar,
                    0, distance / nm)[0]
    return 2 * integral * nm


tunnel_time = attempt_time * np.exp(tunnel_exponent(4 * nm))
cleared = brentq(lambda s: tunnel_exponent(s)
                 - np.log(scan_time / attempt_time), 0.5 * nm, 6 * nm)
assert cleared < min(s for s, _ in sheets)
assert field_ox < breakdown

dos_mass = 1.08 * m0
Nc = 2 * (dos_mass * kB * temperature / (2 * np.pi * hbar**2))**1.5
pressure = eps_si * field_si**2 / (2 * q * Vt * Nc)


def fermi_three_halves(eta):
    value = quad(lambda t: t**1.5 / (1 + np.exp(t - eta)), 0, 60)[0]
    return value / gamma(2.5)


eta_surface = brentq(lambda e: fermi_three_halves(e) - pressure, -8, 8)
degeneracy_shift = Vt * (eta_surface - np.log(pressure))
confinement = ((hbar**2 / (2 * 0.92 * m0))**(1 / 3)
               * (9 * np.pi * q * field_si / 8)**(2 / 3) / q)
silicon_drop = phi_i - mean_si
silicon_bound = field_si * L_si
assert silicon_drop < silicon_bound
optical = 2.1
image_scale = q / (16 * np.pi * eps0 * optical * thickness / 2)
image_si = image_scale * (11.7 - optical) / (11.7 + optical)
image_vacuum = image_scale * (optical - 1) / (optical + 1)
spacing = 1 / np.sqrt(total_charge)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Temperature", temperature, "K", 0)
show("Oxide thickness", thickness / nm, "nm", 1)
show("Oxide escape length", L_ox / nm, "nm", 1)
show("Silicon escape length", L_si / nm, "nm", 1)
print(f"Donor density: {donors / 1e6:.1e} cm^-3")
print(f"Surface charge sheet: {sheets[0][1] / 1e4:.1e} cm^-2")
print(f"Inner charge sheet: {sheets[1][1] / 1e4:.1e} cm^-2")
show("Inner sheet distance", sheets[1][0] / nm, "nm", 1)
show("Relative permittivity, oxide", eps_ox / eps0, "(no unit)", 1)
show("Relative permittivity, Si", eps_si / eps0, "(no unit)", 1)
show("Core-edge separation, Si", sep_si, "eV", 1)
show("Core-edge separation, oxide", sep_ox, "eV", 1)
show("Uncharged Si core line", core_si, "eV", 1)
show("Uncharged oxide core line", core_ox, "eV", 1)
show("Uncharged carbon line", carbon_true, "eV", 1)
show("Carbon standard", carbon_standard, "eV", 1)
show("Mean min, surface sheet", mean_min(6 * nm) / nm, "nm")
show("Mean min, inner sheet", mean_min(4 * nm) / nm, "nm")
show("Interface potential", phi_i, "V")
show("Mean silicon potential", mean_si, "V")
show("Mean oxide potential", mean_ox, "V")
show("Surface potential", phi_surface, "V")
show("Raw Si core line", raw[0], "eV")
show("Raw oxide core line", raw[1], "eV")
show("Raw carbon line", raw[2], "eV")
show("Aligned fitted Si line", fit[1], "eV")
show("Aligned fitted oxide line", fit[4], "eV")
show("True offset", true_offset, "eV")
show("Predicted offset error", predicted_error, "eV")
show("Raw apparent offset", raw_offset, "eV")
show("Aligned fitted offset", fit_offset, "eV")
show("Uncharged fitted offset", zero_offset, "eV")
show("Oxide-only corrected offset", selective_offset, "eV")
show("Mean/surface ratio, near sheet", near_ratio, "(no unit)")
show("Mean/surface ratio, outer sheet", outer_ratio, "(no unit)")
show("Offset at half charge", half_offset, "eV")
show("Offset at quarter charge", quarter_offset, "eV")
show("Extrapolated offset", extrapolated, "eV")
show("Carbon-Si separation change", separation_change, "eV")
show("Oxide potential spread (std)", spread, "V")
show("Uncharged oxide line std", sigma_ox, "eV")
show("Fitted oxide line std", abs(fit[5]), "eV")
show("Largest oxide field", field_ox / 1e8, "MV/cm")
show("Rough breakdown field", breakdown / 1e8, "MV/cm", 0)
show("Silicon surface field", field_si / 1e8, "MV/cm")
print(f"Inner-sheet tunnelling time: {tunnel_time:.1e} s")
show("Scan time", scan_time, "s", 0)
show("Depth neutralized in scan", cleared / nm, "nm", 2)
show("Mean charge spacing", spacing / nm, "nm", 2)
show("Degeneracy potential shift", degeneracy_shift, "V", 4)
show("Confinement energy scale", confinement, "eV")
show("Silicon part of offset error", silicon_drop, "eV")
show("Upper bound of silicon part", silicon_bound, "eV")
show("Si-side image shift, mid-oxide", -image_si, "eV")
show("Vacuum-side image shift", image_vacuum, "eV")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Oxide thickness: 6.0 nm
Oxide escape length: 3.5 nm
Silicon escape length: 3.0 nm
Donor density: 1.0e+15 cm^-3
Surface charge sheet: 2.0e+12 cm^-2
Inner charge sheet: 1.0e+12 cm^-2
Inner sheet distance: 4.0 nm
Relative permittivity, oxide: 3.9 (no unit)
Relative permittivity, Si: 11.7 (no unit)
Core-edge separation, Si: 98.7 eV
Core-edge separation, oxide: 98.2 eV
Uncharged Si core line: 99.5 eV
Uncharged oxide core line: 103.4 eV
Uncharged carbon line: 285.0 eV
Carbon standard: 284.8 eV
Mean min, surface sheet: 3.818 nm
Mean min, inner sheet: 3.237 nm
Interface potential: 0.264 V
Mean silicon potential: 0.207 V
Mean oxide potential: 0.768 V
Surface potential: 1.006 V
Raw Si core line: 99.707 eV
Raw oxide core line: 104.168 eV
Raw carbon line: 286.006 eV
Aligned fitted Si line: 98.501 eV
Aligned fitted oxide line: 102.968 eV
True offset: 4.400 eV
Predicted offset error: 0.561 eV
Raw apparent offset: 4.961 eV
Aligned fitted offset: 4.967 eV
Uncharged fitted offset: 4.400 eV
Oxide-only corrected offset: 3.755 eV
Mean/surface ratio, near sheet: 0.999 (no unit)
Mean/surface ratio, outer sheet: 0.636 (no unit)
Offset at half charge: 4.690 eV
Offset at quarter charge: 4.549 eV
Extrapolated offset: 4.409 eV
Carbon-Si separation change: 0.799 eV
Oxide potential spread (std): 0.199 V
Uncharged oxide line std: 0.500 eV
Fitted oxide line std: 0.539 eV
Largest oxide field: 1.392 MV/cm
Rough breakdown field: 10 MV/cm
Silicon surface field: 0.464 MV/cm
Inner-sheet tunnelling time: 2.3e+06 s
Scan time: 3600 s
Depth neutralized in scan: 3.39 nm
Mean charge spacing: 5.77 nm
Degeneracy potential shift: 0.0040 V
Confinement energy scale: 0.104 eV
Silicon part of offset error: 0.056 eV
Upper bound of silicon part: 0.139 eV
Si-side image shift, mid-oxide: -0.040 eV
Vacuum-side image shift: 0.020 eV
all assertions hold
```
